# Multiphoton interferometer probabilities from Glynn's permanent formula with Gray-code updates: a program that tests the result

```python
"""Multiphoton output probabilities of a lossless interferometer.

Result under test: P(t|s) = |Per U_ts|^2 / (prod s_i! prod t_j!), where
U[j, i] is the amplitude from input mode i to output mode j, s and t are the
input and output occupation patterns, and U_ts repeats row j t_j times and
column i s_i times. The permanent is computed by Glynn's signed sum with
Gray-code updates; the probabilities of all patterns t must sum to one.
"""
from itertools import combinations_with_replacement, permutations, product
from math import comb, factorial, prod, sqrt, pi, exp
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import expm, logm


def glynn_permanent(matrix, trace=None):
    """Permanent of a square list of lists; one row sign flips per step."""
    n = len(matrix)
    if n == 0:
        return 1
    signs = [1] * n
    sums = [sum(row[c] for row in matrix) for c in range(n)]
    parity, total, terms = 1, 0, 2 ** (n - 1)
    for step in range(1, terms + 1):
        term = parity * prod(sums)
        total += term
        if trace is not None:
            trace.append((tuple(signs), tuple(sums), term))
        if step < terms:
            row = (step & -step).bit_length()  # row 0 keeps its sign
            signs[row] = -signs[row]
            for c in range(n):
                sums[c] += 2 * signs[row] * matrix[row][c]
            parity = -parity
    return total / terms


def permanent_by_definition(matrix):
    n = len(matrix)
    return sum(prod(matrix[r][p[r]] for r in range(n))
               for p in permutations(range(n)))


def patterns(modes, photons):
    found = []
    for places in combinations_with_replacement(range(modes), photons):
        occupation = [0] * modes
        for place in places:
            occupation[place] += 1
        found.append(tuple(occupation))
    return found


def repeated(matrix, s, t):
    columns = [i for i, count in enumerate(s) for _ in range(count)]
    rows = [j for j, count in enumerate(t) for _ in range(count)]
    return [[matrix[j][i] for i in columns] for j in rows]


def factorials(occupation):
    return prod(factorial(count) for count in occupation)


def amplitude(matrix, s, t):
    return (glynn_permanent(repeated(matrix, s, t))
            / sqrt(factorials(s) * factorials(t)))


def distribution(matrix, s):
    entries = np.asarray(matrix).tolist()
    return {t: abs(amplitude(entries, s, t)) ** 2
            for t in patterns(len(entries), sum(s))}


def distance(p, q):
    """Total variation distance after normalising both distributions."""
    sum_p, sum_q = sum(p.values()), sum(q.values())
    return 0.5 * sum(abs(p[t] / sum_p - q[t] / sum_q) for t in p)


def coupler(cross_power):
    bar, cross = sqrt(1 - cross_power), 1j * sqrt(cross_power)
    return np.array([[bar, cross], [cross, bar]])


PAIRS = [(0, 1), (2, 3), (1, 2), (0, 1), (2, 3), (1, 2)]
THETA = [1.0, 2.0, 1.5, 0.8, 1.2, 2.2]   # phase between the couplers, rad
PHI = [0.3, 1.1, 0.7, 1.9, 0.5, 1.4]     # phase before the first coupler, rad


def mesh(cross_power=0.5, phase_error=0.0, arm_loss_db=0.0):
    whole = np.eye(4, dtype=complex)
    arm = 10 ** (-arm_loss_db / 20)
    for pair, theta, phi in zip(PAIRS, THETA, PHI):
        inner = np.diag([arm * np.exp(1j * (theta + phase_error)), 1])
        outer = np.diag([np.exp(1j * phi), 1])
        block = coupler(cross_power) @ inner @ coupler(cross_power) @ outer
        layer = np.eye(4, dtype=complex)
        layer[np.ix_(pair, pair)] = block
        whole = layer @ whole
    return whole


def partly_distinguishable(matrix, s, overlap):
    """Each input mode has its own internal state; labels are summed over."""
    m = len(matrix)
    gram = (1 - overlap) * np.eye(m) + overlap * np.ones((m, m))
    states = np.linalg.cholesky(gram)
    enlarged = np.einsum('ji,ik->jki', matrix, states).reshape(m * m, m)
    result = {t: 0.0 for t in patterns(m, sum(s))}
    for fine, probability in distribution(enlarged, s).items():
        coarse = tuple(sum(fine[j * m:(j + 1) * m]) for j in range(m))
        result[coarse] += probability
    return result


def show(z):
    return f"{z.real:+.4f}{z.imag:+.4f}i"


def name(t):
    return "".join(str(count) for count in t)


rng = np.random.default_rng(7)

# Glynn's sum against the sum over permutations
for n in range(1, 7):
    sample = (rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))).tolist()
    reference = permanent_by_definition(sample)
    assert abs(glynn_permanent(sample) - reference) < 1e-10 * (1 + abs(reference))

# The Gray code visits every allowed sign vector once, one flip at a time
visits = []
glynn_permanent(rng.normal(size=(7, 7)).tolist(), visits)
sign_vectors = [v[0] for v in visits]
assert set(sign_vectors) == {(1,) + v for v in product((1, -1), repeat=6)}
assert len(sign_vectors) == 2 ** 6
assert all(sum(a != b for a, b in zip(u, v)) == 1
           for u, v in zip(sign_vectors, sign_vectors[1:]))

# Rounding at twelve photons, against a 40-digit recursion over column subsets
large, _ = np.linalg.qr(rng.normal(size=(24, 24)) + 1j * rng.normal(size=(24, 24)))
corner = large[:12, :12].tolist()
mp.mp.dps = 40
precise = [[mp.mpc(z) for z in row] for row in corner]
partial = [mp.mpc(1)] + [mp.mpc(0)] * (2 ** 12 - 1)
for mask in range(1, 2 ** 12):
    row = bin(mask).count("1") - 1
    partial[mask] = sum((precise[row][c] * partial[mask ^ (1 << c)]
                         for c in range(12) if mask >> c & 1), mp.mpc(0))
rounding = float(abs(mp.mpc(glynn_permanent(corner)) - partial[-1])
                 / abs(partial[-1]))
assert rounding < 1e-9

# The example: four photons in a four-mode mesh
U = mesh()
s = (2, 1, 1, 0)
n, m = sum(s), len(s)
assert np.allclose(U.conj().T @ U, np.eye(m), atol=1e-12)
basis = patterns(m, n)
assert len(set(basis)) == comb(n + m - 1, n)
P = distribution(U, s)
total = sum(P.values())
assert abs(total - 1) < 1e-12

# All amplitudes against evolution generated by a many-photon Hamiltonian
h = 1j * logm(U)
h = (h + h.conj().T) / 2
assert np.allclose(expm(-1j * h), U, atol=1e-10)
index = {t: k for k, t in enumerate(basis)}
H = np.zeros((len(basis), len(basis)), dtype=complex)
for start in basis:
    for j in range(m):
        for k in range(m):
            if start[k]:
                end = list(start)
                factor = sqrt(end[k])
                end[k] -= 1
                end[j] += 1
                factor *= sqrt(end[j])
                H[index[tuple(end)], index[start]] += h[j, k] * factor
evolution = expm(-1j * H)
entries = U.tolist()
by_permanent = np.array([[amplitude(entries, a, b) for a in basis] for b in basis])
fock_error = np.max(abs(evolution - by_permanent))
assert fock_error < 1e-9

# Normalisation of a general matrix, and of uniform loss
K = 0.4 * (rng.normal(size=(m, m)) + 1j * rng.normal(size=(m, m)))
gram_sum = permanent_by_definition(repeated(K.conj().T @ K, s, s)) / factorials(s)
assert abs(sum(distribution(K, s).values()) - gram_sum) < 1e-10 * abs(gram_sum)
loss_db = 2.0 * 1.0 + 1.5      # dB/cm times cm, plus chip-to-fibre loss in dB
eta = 10 ** (-loss_db / 10)
survival = sum(distribution(sqrt(eta) * U, s).values())
assert abs(survival - eta ** n) < 1e-12

# Mistakes that normalisation does and does not reveal
no_output_factorials = sum(P[t] * factorials(t) for t in P)
assert no_output_factorials > 1.01
P_transposed = distribution(U.T, s)
transposed_sum = sum(P_transposed.values())
assert abs(transposed_sum - 1) < 1e-12
transposed_distance = distance(P, P_transposed)
assert transposed_distance > 0.01
mean = np.array([sum(t[j] * P[t] for t in P) for j in range(m)])
mean_transposed = np.array([sum(t[j] * P_transposed[t] for t in P)
                            for j in range(m)])
assert np.allclose(mean, abs(U) ** 2 @ np.array(s), atol=1e-12)
assert np.max(abs(mean - mean_transposed)) > 0.01

# Distinguishability: two-photon dip and the limit of independent particles
for x in (0.0, 0.4, 0.9):
    pair = partly_distinguishable(coupler(0.5), (1, 1), x)
    assert abs(pair[(1, 1)] - (1 - x ** 2) / 2) < 1e-12
classical = {t: 0.0 for t in basis}
sources = [i for i, count in enumerate(s) for _ in range(count)]
for exits in product(range(m), repeat=n):
    t = tuple(exits.count(j) for j in range(m))
    classical[t] += prod(abs(U[j, i]) ** 2 for j, i in zip(exits, sources))
labelled = partly_distinguishable(U, s, 0.0)
assert max(abs(labelled[t] - classical[t]) for t in basis) < 1e-12
visibility = 0.95
P_partial = partly_distinguishable(U, s, sqrt(visibility))
assert abs(sum(P_partial.values()) - 1) < 1e-11

# Rough silicon parameters for the neglected effects
wavelength_nm, temperature_K = 1550.0, 300.0
heater_um, index_slope, heater_error_K = 100.0, 1.8e-4, 1.0
phase_error = 2 * pi * index_slope * heater_error_K * heater_um * 1e3 / wavelength_nm
cross_power, arm_loss_db = 0.48, 0.1
photon_energy = const.h * const.c / (wavelength_nm * 1e-9)
duration_ps, length_cm = 10.0, 1.0
power = photon_energy / (duration_ps * 1e-12)
kerr, tpa = 300.0, 50.0        # nonlinear phase and absorption, 1/(W m)
kerr_phase = 2 * kerr * power * length_cm * 1e-2
tpa_probability = 2 * tpa * power * length_cm * 1e-2
thermal = 1 / (exp(photon_energy / (const.k * temperature_K)) - 1)

# Output
print("mesh MZI mode pairs:", " ".join(f"{a+1}-{b+1}" for a, b in PAIRS))
print("theta (rad):", THETA)
print("phi (rad):", PHI)
print("input pattern:", name(s), " photons:", n, " output patterns:", len(basis))
for j in range(m):
    print(f"U row {j+1}:", " ".join(show(z) for z in U[j]))
chosen = max((t for t in basis if max(t) == 2), key=P.get)
steps = []
permanent = glynn_permanent(repeated(entries, s, chosen), steps)
assert abs(permanent - permanent_by_definition(repeated(entries, s, chosen))) < 1e-12
print("Gray steps for output", name(chosen),
      ": signs | sums of columns 1(=2),3,4 | signed product")
for signs, sums, term in steps:
    print("".join("+" if v > 0 else "-" for v in signs), "|",
          " ".join(show(sums[c]) for c in (0, 2, 3)), "|", show(term))
print("sum of signed products:", show(sum(v[2] for v in steps)))
print("permanent:", show(permanent), f" squared modulus: {abs(permanent)**2:.6f}")
print("input, output factorial products:", factorials(s), factorials(chosen))
print(f"probability of {name(chosen)}: {P[chosen]:.6f}",
      f" classical particles: {classical[chosen]:.6f}")
print("all output probabilities (pattern value):")
for k in range(0, len(basis), 5):
    print("  ".join(f"{name(t)} {P[t]:.5f}" for t in basis[k:k + 5]))
print(f"sum of probabilities minus 1: {total - 1:.1e}")
print(f"largest amplitude difference from Fock evolution: {fock_error:.1e}")
print(f"relative rounding error, 12 photons: {rounding:.1e}",
      f" Glynn terms: {2**11}")
print(f"sum without output factorials: {no_output_factorials:.4f}")
print(f"sum with U transposed: {transposed_sum:.6f}",
      f" distance from true distribution: {transposed_distance:.4f}")
print("mean photons per output:", " ".join(f"{v:.4f}" for v in mean))
print("same, U transposed:", " ".join(f"{v:.4f}" for v in mean_transposed))
print(f"probability of collision patterns: {1 - P[(1, 1, 1, 1)]:.4f}")
print(f"distance to classical particles: {distance(P, classical):.4f}")
print(f"loss per photon: {loss_db:.1f} dB (2 dB/cm x 1 cm + 1.5 dB)",
      f" transmission: {eta:.4f}")
print(f"probability that all photons survive: {survival:.4f}")
print(f"theta-arm loss {arm_loss_db} dB: distance",
      f"{distance(P, distribution(mesh(arm_loss_db=arm_loss_db), s)):.4f}")
print(f"coupler cross power {cross_power}: distance",
      f"{distance(P, distribution(mesh(cross_power=cross_power), s)):.4f}")
print(f"heater: {heater_um:.0f} um, dn/dT {index_slope:.1e} /K,",
      f"error {heater_error_K:.0f} K, wavelength {wavelength_nm:.0f} nm")
print(f"theta-heater phase error: {phase_error:.4f} rad, distance",
      f"{distance(P, distribution(mesh(phase_error=phase_error), s)):.4f}")
print(f"two-photon visibility {visibility}: overlap {sqrt(visibility):.4f},",
      f"distance {distance(P, P_partial):.4f}")
print(f"photon duration: {duration_ps:.0f} ps  power: {power:.2e} W",
      f" path: {length_cm:.0f} cm")
print(f"Kerr coefficient: {kerr:.0f} /(W m)  phase: {kerr_phase:.1e} rad")
print(f"two-photon absorption: {tpa:.0f} /(W m)  probability: {tpa_probability:.1e}")
print(f"thermal photons per mode at {temperature_K:.0f} K: {thermal:.1e}")
print("done: every assertion held")
```

It prints:

```
mesh MZI mode pairs: 1-2 3-4 2-3 1-2 3-4 2-3
theta (rad): [1.0, 2.0, 1.5, 0.8, 1.2, 2.2]
phi (rad): [0.3, 1.1, 0.7, 1.9, 0.5, 1.4]
input pattern: 2110  photons: 4  output patterns: 35
U row 1: +0.4466+0.4780i +0.1078-0.3260i -0.0614+0.5638i +0.3047+0.1993i
U row 2: -0.3791-0.2760i -0.5361-0.4357i -0.3564+0.4072i -0.0609-0.0797i
U row 3: -0.0874+0.2524i -0.3914-0.4098i +0.2451-0.5314i +0.1409+0.4952i
U row 4: -0.1097+0.5185i -0.0265-0.2883i +0.0665-0.1966i -0.0735-0.7661i
Gray steps for output 2110 : signs | sums of columns 1(=2),3,4 | signed product
++++ | +0.4268+0.9324i -0.7117-1.4975i -0.2340+1.0033i | -0.8575+1.5780i
+-++ | -0.4665-0.0236i -0.9274-0.8455i -0.1113-0.1242i | +0.0050-0.0454i
+--+ | +0.2917+0.5284i +0.1447+0.0259i +0.6015-0.9386i | +0.0154+0.0577i
++-+ | +1.1849+1.4844i +0.3604-0.6261i +0.4788+0.1889i | -0.5825-1.2083i
++-- | +1.3597+0.9795i +1.1431+0.1935i -0.0114+1.2517i | -4.0325+0.5908i
+--- | +0.4665+0.0236i +0.9274+0.8455i +0.1113+0.1242i | +0.0050-0.0454i
+-+- | -0.2917-0.5284i -0.1447-0.0259i -0.6015+0.9386i | +0.0154+0.0577i
+++- | +0.6016+0.4275i +0.0710-0.6779i -0.7243+2.0661i | +0.0863-0.8082i
sum of signed products: -5.3454+0.1769i
permanent: -0.6682+0.0221i  squared modulus: 0.446943
input, output factorial products: 2 2
probability of 2110: 0.111736  classical particles: 0.086841
all output probabilities (pattern value):
4000 0.08332  3100 0.02369  3010 0.02420  3001 0.05498  2200 0.01564
2110 0.11174  2101 0.04862  2020 0.00341  2011 0.01113  2002 0.01217
1300 0.06783  1210 0.01797  1201 0.00048  1120 0.00185  1111 0.04304
1102 0.03813  1030 0.02502  1021 0.04514  1012 0.00778  1003 0.00081
0400 0.08108  0310 0.01566  0301 0.07264  0220 0.00778  0211 0.00349
0202 0.00493  0130 0.01538  0121 0.02768  0112 0.00358  0103 0.00285
0040 0.00672  0031 0.03702  0022 0.05598  0013 0.02487  0004 0.00342
sum of probabilities minus 1: 4.0e-15
largest amplitude difference from Fock evolution: 2.4e-15
relative rounding error, 12 photons: 2.1e-14  Glynn terms: 2048
sum without output factorials: 7.4562
sum with U transposed: 1.000000  distance from true distribution: 0.4074
mean photons per output: 1.2953 1.2098 0.8063 0.6886
same, U transposed: 1.1471 1.0341 1.2785 0.5403
probability of collision patterns: 0.9570
distance to classical particles: 0.4591
loss per photon: 3.5 dB (2 dB/cm x 1 cm + 1.5 dB)  transmission: 0.4467
probability that all photons survive: 0.0398
theta-arm loss 0.1 dB: distance 0.0097
coupler cross power 0.48: distance 0.0517
heater: 100 um, dn/dT 1.8e-04 /K, error 1 K, wavelength 1550 nm
theta-heater phase error: 0.0730 rad, distance 0.0728
two-photon visibility 0.95: overlap 0.9747, distance 0.0302
photon duration: 10 ps  power: 1.28e-08 W  path: 1 cm
Kerr coefficient: 300 /(W m)  phase: 7.7e-08 rad
two-photon absorption: 50 /(W m)  probability: 1.3e-08
thermal photons per mode at 300 K: 3.7e-14
done: every assertion held
```
